# Box–Draper determinant criterion for multiresponse data

## Statement

**Conventions.** Vectors are columns, $|M|$ is the determinant of a square matrix $M$, and $\operatorname{tr}$ is the trace. Densities of a symmetric matrix $S$ refer to the volume element $dS=\prod_{i\le j}dS_{ij}$. The sign $\propto$ hides factors that do not depend on the parameters $\theta$ or on $\Sigma$.

**Premises.**

1. Run $u=1,\dots,n$ gives a vector $y_u$ of $m$ responses with $y_u=f_u(\theta)+\varepsilon_u$, where $f_u$ is the model prediction.
2. The errors $\varepsilon_u$ are independent between runs and Gaussian with mean zero. They share one unknown, symmetric, positive definite covariance matrix $\Sigma$.
3. The prior density is $p(\theta,\Sigma)\propto p(\theta)\,|\Sigma|^{-(m+1)/2}$.
4. With the residuals $e_u(\theta)=y_u-f_u(\theta)$ and
$$V(\theta)=\sum_{u=1}^{n}e_u e_u^{T},\qquad V_{ij}=\sum_{u=1}^{n}e_{ui}e_{uj},$$
the matrix $V(\theta)$ is positive definite wherever $p(\theta)>0$, and $\int p(\theta)|V(\theta)|^{-n/2}d\theta$ is finite.

Premise 4 implies $n\ge m$, because $V$ is a sum of $n$ matrices of rank at most one.

**Result A (marginal posterior).**
$$p(\theta\mid y)\propto p(\theta)\,|V(\theta)|^{-n/2}.$$
If $p(\theta)$ is uniform on a region, a point of that region has the highest posterior density exactly when it minimises $|V(\theta)|$ there.

**Result B (estimating equations).** At a minimum in the interior of the region, with $f_u$ differentiable, each parameter $\theta_k$ satisfies
$$\sum_{u=1}^{n}e_u^{T}V^{-1}\frac{\partial f_u}{\partial\theta_k}=0.$$

**Result C (linear relations).** Suppose that data and model both obey the same $r$ independent linear relations, with $0<r<m$. Then $|V(\theta)|=0$ for every $\theta$, and premises 2 and 4 fail. The criterion is then applied to $m-r$ responses from which the relations determine the others. Every such selection has the same minimisers.

## Proof of Result A

**Step 1: likelihood.** By premises 1 and 2 the likelihood is a product of $n$ Gaussian densities:
$$p(y\mid\theta,\Sigma)\propto|\Sigma|^{-n/2}\exp\Big(-\tfrac12\sum_u e_u^{T}\Sigma^{-1}e_u\Big).$$
A number equals its own trace, and a trace is unchanged by cyclic permutation. Hence $e_u^{T}\Sigma^{-1}e_u=\operatorname{tr}(\Sigma^{-1}e_ue_u^{T})$, and the sum over runs is $\operatorname{tr}(\Sigma^{-1}V)$.

**Step 2: joint posterior.** Bayes' theorem multiplies the likelihood by the prior of premise 3:
$$p(\theta,\Sigma\mid y)\propto p(\theta)\,|\Sigma|^{-(n+m+1)/2}\exp\big(-\tfrac12\operatorname{tr}\Sigma^{-1}V\big).$$
The marginal posterior of $\theta$ therefore needs the integral
$$I(V)=\int_{\Sigma>0}|\Sigma|^{-(n+m+1)/2}\exp\big(-\tfrac12\operatorname{tr}\Sigma^{-1}V\big)\,d\Sigma .$$

**Step 3: a Jacobian.** Let $A$ be symmetric and invertible. The linear map $S\mapsto ASA$ on symmetric $m\times m$ matrices multiplies volumes by $\big||A|\big|^{m+1}$, where the outer bars denote the absolute value.

To see this, write $A=Q\,\mathrm{diag}(a_1,\dots,a_m)\,Q^{T}$ with $Q$ orthogonal. The map is then a succession of three maps.

- The first, $S\mapsto Q^{T}SQ$, preserves $\operatorname{tr}S^2$, which is the square of a norm from an inner product. Its determinant therefore has absolute value 1.
- The second multiplies the entry $S_{ij}$ by $a_ia_j$. In the product over $i\le j$, the factor $a_i$ occurs twice from $S_{ii}$ and once from each of the $m-1$ entries that pair $i$ with another index. This gives $\prod_i a_i^{m+1}=|A|^{m+1}$.
- The third, $S\mapsto QSQ^{T}$, again has a determinant of absolute value 1.

**Step 4: scaling out $V$.** Since $V$ is positive definite, it has a symmetric positive definite square root $V^{1/2}$. Substitute $\Sigma=V^{1/2}SV^{1/2}$, which maps the positive definite matrices $S$ one to one onto the positive definite matrices $\Sigma$. Three replacements follow:

- $|\Sigma|=|V|\,|S|$;
- $\operatorname{tr}(\Sigma^{-1}V)=\operatorname{tr}(V^{-1/2}S^{-1}V^{-1/2}V)=\operatorname{tr}S^{-1}$;
- $d\Sigma=|V|^{(m+1)/2}dS$, by Step 3 with $A=V^{1/2}$.

The powers of $|V|$ combine to $-(n+m+1)/2+(m+1)/2=-n/2$. Thus
$$I(V)=C\,|V|^{-n/2},\qquad C=\int_{S>0}|S|^{-(n+m+1)/2}e^{-\frac12\operatorname{tr}S^{-1}}dS ,$$
and $C$ does not contain $\theta$.

**Step 5: the constant is finite.** Put $S=P^{-1}$. Differentiating $SP=1$ gives $dS=-P^{-1}(dP)P^{-1}$, so by Step 3 the volume factor is $|P|^{-(m+1)}$. Hence
$$C=\int_{P>0}|P|^{(n-m-1)/2}e^{-\frac12\operatorname{tr}P}\,dP .$$

Now write $P=LL^{T}$ with $L$ lower triangular and $L_{ii}>0$, which is the unique Cholesky factorisation. For $i\ge j$,
$$P_{ij}=\sum_{k\le j}L_{ik}L_{jk}.$$
Order the entries column by column, each column starting at the diagonal. Then $P_{ij}$ depends on $L_{ij}$ and on earlier entries, so the Jacobian matrix is triangular. Its diagonal elements are $2L_{jj}$ for $i=j$ and $L_{jj}$ for $i>j$. Therefore
$$dP=2^m\prod_{j=1}^{m}L_{jj}^{\,m-j+1}\,dL .$$

With $|P|=\prod_jL_{jj}^2$ and $\operatorname{tr}P=\sum_{i\ge j}L_{ij}^2$, the integral factorises. Each of the $m(m-1)/2$ entries below the diagonal gives $\sqrt{2\pi}$. The diagonal entry $j$ gives
$$2\int_0^\infty l^{\,n-j}e^{-l^2/2}\,dl=2^{(n-j+1)/2}\,\Gamma\!\Big(\frac{n-j+1}{2}\Big),$$
which is finite for all $j\le m$ because $n\ge m$. Collecting the factors,
$$C=2^{nm/2}\,\pi^{m(m-1)/4}\prod_{j=1}^{m}\Gamma\!\Big(\frac{n-j+1}{2}\Big).$$

**Step 6: conclusion.** Steps 2, 4 and 5 give $p(\theta\mid y)\propto p(\theta)|V(\theta)|^{-n/2}$, which premise 4 makes normalisable. For uniform $p(\theta)$ the density is a strictly decreasing function of $|V|$, so highest density and smallest determinant coincide. $\square$

## Proof of Result B

At an interior minimum the derivative of $\ln|V|$ vanishes. Jacobi's formula gives
$$\frac{\partial\ln|V|}{\partial\theta_k}=\operatorname{tr}\Big(V^{-1}\frac{\partial V}{\partial\theta_k}\Big).$$
Because $\partial e_u/\partial\theta_k=-\partial f_u/\partial\theta_k$,
$$\frac{\partial V}{\partial\theta_k}=-\sum_u\Big(\frac{\partial f_u}{\partial\theta_k}e_u^{T}+e_u\frac{\partial f_u^{T}}{\partial\theta_k}\Big).$$
The two terms are transposes of each other and $V^{-1}$ is symmetric, so they contribute equally to the trace:
$$\frac{\partial\ln|V|}{\partial\theta_k}=-2\sum_u e_u^{T}V^{-1}\frac{\partial f_u}{\partial\theta_k}.$$
Setting this to zero proves the result. $\square$

## Proof of Result C

Write the relations as $B^{T}y_u=b$ and $B^{T}f_u(\theta)=b$, where $B$ is an $m\times r$ matrix of rank $r$. Subtraction gives $B^{T}e_u=0$ for every run, so
$$VB=\sum_u e_u(e_u^{T}B)=0 .$$
The columns of $B$ are non-zero vectors that $V$ maps to zero, hence $|V(\theta)|=0$ for every $\theta$. At the true parameters $B^{T}\varepsilon_u=0$ as well, so $B^{T}\Sigma B=0$, which contradicts a positive definite $\Sigma$.

Let $z_u$ collect $q=m-r$ of the responses, chosen so that $z_u$ and the relations determine $y_u$. Let $z'_u$ be another such selection. Each selection is then an affine function of the other, so $z'_u=Mz_u+d$ with $M$ invertible. The predictions obey the same equation, because they satisfy the same relations. The constant $d$ cancels in the residuals, and
$$V'=MVM^{T},\qquad|V'|=|M|^2|V| .$$
The factor $|M|^2$ is positive and free of $\theta$, so both determinants have the same minimisers. If the premises hold for $z_u$, with $q$ in place of $m$, Result A applies to it. $\square$

## Illustration: a three-configuration defect in an aluminium oxide gate film

**Model.** A model defect in an aluminium oxide gate film has three configurations A, B and C. During an anneal it isomerises by the first-order steps A → B → C, and both steps are assumed to have the same rate constant $k$. All defects start as A. The fractions $a,b,c$ obey
$$\dot a=-ka,\qquad \dot b=ka-kb,\qquad a+b+c=1 .$$
The first equation gives $a=e^{-kt}$. The second then becomes $d(b\,e^{kt})/dt=k$, so that
$$a=e^{-kt},\qquad b=kt\,e^{-kt},\qquad c=1-(1+kt)e^{-kt}.$$

**Data.** The following made-up readings come from six independent runs and are normalised to unit sum.

| $t$ (s) | $a$ | $b$ | $c$ |
|---|---|---|---|
| 5 | 0.791 | 0.187 | 0.022 |
| 10 | 0.599 | 0.313 | 0.088 |
| 15 | 0.487 | 0.343 | 0.170 |
| 20 | 0.358 | 0.366 | 0.276 |
| 30 | 0.236 | 0.322 | 0.442 |
| 40 | 0.126 | 0.281 | 0.593 |

**Reduction.** Readings and model both satisfy $a+b+c=1$, so the $3\times3$ matrix $V$ is singular for every $k$. By Result C the pair $(a,b)$ is kept, and its errors are assumed to satisfy premise 2. Here $n=6$ and $q=2$.

**Minimisation.** Let $x=kt_6$ and $s_u=t_u/t_6$, where $t_6$ is the longest time. The prior is assumed uniform in $k$ for $1\le x\le3$ and zero outside. The residuals and the derivatives of the predictions are
$$e_u=\begin{pmatrix}a_u-e^{-xs_u}\\ b_u-xs_u e^{-xs_u}\end{pmatrix},\qquad
\frac{\partial f_u}{\partial x}=\begin{pmatrix}-s_u e^{-xs_u}\\ s_u(1-xs_u)e^{-xs_u}\end{pmatrix}.$$
The estimating equation of Result B has the root $\hat x=$ 2.005. On the prior interval $|V|$ falls up to this root and rises beyond it, so the root is the minimiser. There

- $V_{11}=$ 7.91 × 10⁻⁴, $V_{22}=$ 5.60 × 10⁻⁴ and $V_{12}=$ −5.91 × 10⁻⁴;
- $|V|=V_{11}V_{22}-V_{12}^2=$ 9.38 × 10⁻⁸.

The pair $(b,c)$ gives the same determinant, because $c=1-a-b$ makes $|M|^2=1$.

**Posterior.** By Result A the posterior density is proportional to $|V|^{-3}$ on the prior interval. At a rate constant 2 % above the estimate, it is 0.0257 times its maximum.

The rate constant of highest posterior density in this model is
$\hat k=\hat x/t_6=$ 0.0501 s$^{-1}$.